# Why inelastic cotunnelling gives Coulomb-blockade valleys a temperature-squared conductance: a program that tests the result

```python
# Result under test: in a Coulomb-blockade valley a metallic island has the
# inelastic cotunnelling conductance
#   G_in = (pi hbar G_L G_R / 3 e^2) (1/E1 + 1/E2)^2 (kT)^2,
# while sequential tunnelling is frozen out as (E_C/kT) exp(-E_C/kT).
# G_L, G_R: junction conductances; E1, E2: cost of adding / removing one
# electron; E_C = e^2/2C: charging energy; kT: thermal energy.
# Tests use hbar = e = 1 and usually kT = 1; the example uses SI units and eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit


def pair_weight(x):
    """Integral of f(e)[1-f(e-x)] over e, for charging cost x, in kT."""
    return x / np.expm1(x)


# --- single-junction phase space from its definition
for cost in (-2.0, 0.7, 5.0):
    direct = quad(lambda e: expit(-e) * expit(e - cost), -50, 50,
                  points=[0.0, cost], limit=200)[0]
    assert abs(direct / pair_weight(cost) - 1) < 1e-7


# --- sequential tunnelling: stationary birth-death master equation
def sequential(x, g_left=1.0, g_right=1.0, nmax=2, v=1e-3):
    """Current/v at the valley centre; x = E_C/kT, v = eV/kT."""
    p, current, norm = 1.0, 0.0, 1.0
    for n in range(-nmax, nmax):
        d = x * ((n + 1)**2 - n**2)
        in_l = g_left * pair_weight(d - v / 2)
        in_r = g_right * pair_weight(d + v / 2)
        out_l = g_left * pair_weight(-d + v / 2)
        out_r = g_right * pair_weight(-d - v / 2)
        p_next = p * (in_l + in_r) / (out_l + out_r)
        current += p * in_l - p_next * out_l
        p = p_next
        norm += p
    return current / norm / v


x_test = 8.0
frozen = 0.75 * 2 * x_test * np.exp(-x_test)   # series of 1 and 3 is 0.75
assert abs(sequential(x_test, 1.0, 3.0) / frozen - 1) < 2e-3
# almost no charging energy: the ordinary series conductance must return
assert abs(sequential(0.05, 1.0, 3.0, nmax=40) / 0.75 - 1) < 0.03

# --- two time orders of the virtual process: exact fermionic diagonalization
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    out = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        out = np.kron(out, factor)
    return out


# modes: left lead k, island q (empty), island h (filled), right lead p
c_k, c_q, c_h, c_p = [annihilator(j) for j in range(4)]
e_k, e_q, e_h, e_p = 0.03, 0.13, -0.02, -0.12
add_cost, remove_cost, hop = 1.0, 1.7, 0.01
one = np.eye(16)
n_isl = c_q.T @ c_q + c_h.T @ c_h
ham = sum(e * c.T @ c for e, c in
          ((e_k, c_k), (e_q, c_q), (e_h, c_h), (e_p, c_p)))
ham = ham + add_cost * n_isl @ (n_isl - one) / 2
ham = ham + remove_cost * (one - n_isl) @ (2 * one - n_isl) / 2
transfer = hop * (c_q.T @ c_k + c_p.T @ c_h)
ham = ham + transfer + transfer.T
vacuum = np.zeros(16)
vacuum[0] = 1.0
initial = c_k.T @ c_h.T @ vacuum
levels, vectors = np.linalg.eigh(ham)
doublet = levels[(initial @ vectors)**2 > 0.1]
assert len(doublet) == 2
amplitude = hop**2 * (1 / (add_cost + e_q - e_k)
                      + 1 / (remove_cost + e_p - e_h))
assert abs((doublet[1] - doublet[0]) / (2 * amplitude) - 1) < 1e-3

# --- cotunnelling phase space: explicit sum over three free energies
step = 0.5
axis = np.arange(-30, 30 + step / 2, step)
ek = axis[:, None, None]
eq = axis[None, :, None]
eh = axis[None, None, :]


def phase_space(v, gap=None):
    """Four Fermi factors; optional energy-dependent squared amplitude."""
    ep = ek + eh - eq + v
    w = expit(-ek) * expit(eq) * expit(-eh) * expit(ep)
    if gap is not None:
        w = w * (1 / (gap + eq - ek) + 1 / (gap + ep - eh))**2
    return w.sum() * step**3


for v in (0.8, 3.0):
    closed = v * (v**2 + 4 * np.pi**2) / (6 * (1 - np.exp(-v)))
    assert abs(phase_space(v) / closed - 1) < 1e-6

# current assembled from microscopic hops and densities of states per spin
spin, t_l, t_r, nu_l, nu_i, nu_r = 2, 0.01, 0.02, 1.3, 2.1, 0.7
g_l = spin * 2 * np.pi * t_l**2 * nu_l * nu_i
g_r = spin * 2 * np.pi * t_r**2 * nu_r * nu_i
inv_sum = 1 / 60.0 + 1 / 90.0
rate_factor = (2 * np.pi * spin**2 * t_l**2 * t_r**2
               * nu_l * nu_i**2 * nu_r * inv_sum**2)
for v in (0.01, 3.0):
    micro = rate_factor * (phase_space(v) - phase_space(-v))
    law = g_l * g_r / (12 * np.pi) * inv_sum**2 * (v**2 + 4 * np.pi**2) * v
    assert abs(micro / law - 1) < 1e-6
zero_bias = rate_factor * phase_space(0.0)     # G = e^2 Gamma(0)/kT
assert abs(zero_bias / (np.pi * g_l * g_r * inv_sum**2 / 3) - 1) < 1e-6

# first thermal correction from energy-dependent denominators
thermal_coef = 8 * np.pi**2 / 5
gap_test = 100.0
ratio = phase_space(0.0, gap_test) / (phase_space(0.0) * 4 / gap_test**2)
assert abs(ratio - 1 - thermal_coef / gap_test**2) < 2e-5

# --- elastic floor: explicit sums with random, uncorrelated couplings
rng = np.random.default_rng(7)
spacing, e_add, e_rem, cutoff = 0.05, 1.0, 1.5, 40.0
ladder = np.arange(spacing / 2, cutoff, spacing)
propagator = np.concatenate([1 / (e_add + ladder), -1 / (e_rem + ladder)])
mean_square, batches, batch = 0.0, 8, 1000
for _ in range(batches):
    z = rng.normal(size=(4, batch, len(propagator))) / np.sqrt(2)
    total = ((z[0] + 1j * z[1]) * (z[2] + 1j * z[3])) @ propagator
    mean_square += np.mean(abs(total)**2) / batches
elastic_sum = spin * 2 * np.pi * nu_l * nu_r * t_l**2 * t_r**2 * mean_square
gl_el = spin * 2 * np.pi * t_l**2 * nu_l / spacing
gr_el = spin * 2 * np.pi * t_r**2 * nu_r / spacing
elastic_law = (gl_el * gr_el * spacing / (4 * np.pi)
               * (1 / e_add + 1 / e_rem))
# allowance: about 3% from the finite band and 1% sampling error
assert abs(elastic_sum / elastic_law - 1) < 0.07

# --- second-order gap shift at the valley centre, energies in E_C
near = quad(lambda w: 8 * w / ((w + 1) * (w + 3)), 0, 2,
            weight='cauchy', wvar=1.0)[0]
far = sum(quad(lambda w: 8 * w / ((w - 1) * (w + 1) * (w + 3)), a, b)[0]
          for a, b in ((2, 10), (10, 100), (100, 1000), (1000, 10000)))
# the omitted tail above 10000 is about 0.0008
assert abs(near + far - 3 * np.log(3)) < 2e-3

# --- gate dependence from the electrostatic energy
offset = 0.1


def electrostatic(n):
    return (n - offset)**2


cost_in = electrostatic(1) - electrostatic(0)
cost_out = electrostatic(-1) - electrostatic(0)
gate_factor = (1 / cost_in + 1 / cost_out)**2 / 4
assert abs(gate_factor - 1 / (1 - 4 * offset**2)**2) < 1e-12

# --- worked example: aluminium single-electron transistor, normal state
cap = 0.4e-15
res = 200e3
size_nm = (1000.0, 100.0, 30.0)
bias = 2e-6
field = 1.0
tc_rough = 1.2
lattice = 0.405e-9
e, hbar, kb = sc.e, sc.hbar, sc.k
ec = e**2 / (2 * cap)
g = 1 / res


def g_cot(temp):
    return np.pi * hbar * g**2 / (3 * e**2) * (2 / ec)**2 * (kb * temp)**2


def g_seq(temp):
    return g * sequential(ec / (kb * temp))


def off_resonant_ratio(temp):
    """Full denominators, window |energy| < 0.6 E_C, relative to T^2 law."""
    x = ec / (kb * temp)
    val = quad(lambda y: y**2 / (4 * np.sinh(y / 2)**2)
               / (1 - (y / x)**2)**2, 1e-8, 0.6 * x, limit=200)[0]
    return val / (np.pi**2 / 3)


print(f"total capacitance: {cap*1e15:.2f} fF")
print(f"resistance of each junction: {res/1e3:.0f} kOhm")
print(f"h/e^2: {sc.h/e**2/1e3:.3f} kOhm")
print(f"junction conductance: {g*1e9:.0f} nS")
print(f"series conductance without charging: {g/2*1e9:.0f} nS")
print(f"charging energy E_C: {ec/e*1e6:.1f} ueV")
print(f"E_C/k: {ec/kb:.3f} K")
print(f"virtual time hbar/E_C: {hbar/ec*1e12:.2f} ps")
for temp in (0.05, 0.1, 0.2):
    tag = f"{temp*1e3:.0f} mK"
    x = ec / (kb * temp)
    print(f"{tag}: kT = {kb*temp/e*1e6:.3f} ueV, E_C/kT = {x:.2f}")
    print(f"{tag}: cotunnelling T^2 law = {g_cot(temp)*1e9:.4g} nS")
    print(f"{tag}: sequential = {g_seq(temp)*1e9:.3e} nS")
    print(f"{tag}: leading thermal correction = {100*thermal_coef/x**2:.2f} %")
for temp in (0.05, 0.1):
    print(f"{temp*1e3:.0f} mK: off-resonant integral / T^2 law = "
          f"{off_resonant_ratio(temp):.4f}")
up, down = 0.1 * 1.001, 0.1 / 1.001
slope = np.log(g_seq(up) / g_seq(down)) / np.log(up / down)
assert abs(slope - (ec / (kb * 0.1) - 1)) < 0.01
print(f"dlnG/dlnT of sequential at 100 mK: {slope:.2f}")
t_cross = brentq(lambda t: np.log(g_seq(t) / g_cot(t)), 0.1, 0.6)
x_cross = ec / (kb * t_cross)
print(f"crossover sequential = T^2 law: {t_cross*1e3:.0f} mK")
print(f"E_C/kT at crossover: {x_cross:.2f}")
print(f"leading thermal correction there: {100*thermal_coef/x_cross**2:.0f} %")

density = 12 / lattice**3                  # 4 atoms per cell, 3 electrons each
fermi = hbar**2 / (2 * sc.m_e) * (3 * np.pi**2 * density)**(2 / 3)
volume = np.prod(size_nm) * 1e-27
delta = 1 / (0.75 * density / fermi * volume)
g_el = hbar * g**2 * delta / (4 * np.pi * e**2) * 2 / ec
t_el = brentq(lambda t: g_cot(t) / g_el - 1, 1e-5, 0.1)
alpha = hbar * 2 * g / (2 * np.pi * e**2)
gap_shift = 3 * np.log(3) * alpha
print(f"island size: {size_nm[0]:.0f} x {size_nm[1]:.0f} x "
      f"{size_nm[2]:.0f} nm^3")
print(f"aluminium lattice constant (rough input): {lattice*1e9:.3f} nm")
print(f"free-electron Fermi energy: {fermi/e:.2f} eV")
print(f"level spacing per spin: {delta/e*1e9:.1f} neV")
print(f"level spacing / kT at 50 mK: {delta/(kb*0.05):.4f}")
print(f"elastic estimate for uncorrelated couplings: {g_el*1e9:.3e} nS")
print(f"elastic / inelastic at 50 mK: {100*g_el/g_cot(0.05):.2f} %")
print(f"elastic = inelastic at: {t_el*1e3:.2f} mK")
print(f"tunnel coupling hbar(G_L+G_R)/(2 pi e^2): {alpha:.5f}")
print(f"second-order lowering of gap: {100*gap_shift:.2f} %")
print(f"cotunnelling change from that gap: "
      f"{100*((1-gap_shift)**-2-1):.2f} %")
print(f"bias voltage: {bias*1e6:.1f} uV")
for temp in (0.05, 0.1):
    corr = (e * bias / (2 * np.pi * kb * temp))**2
    print(f"{temp*1e3:.0f} mK: bias correction to I/V = {100*corr:.2f} %")
print(f"gate offset: {offset:.2f} e, cotunnelling factor {gate_factor:.4f}")
mu_b = sc.physical_constants['Bohr magneton'][0]
print(f"magnetic field (rough input): {field:.1f} T")
print(f"Zeeman change of density of states: "
      f"{mu_b*field/(2*fermi):.1e} (relative)")
bcs_gap = np.pi * np.exp(-np.euler_gamma) * kb * tc_rough
print(f"superconducting Tc (rough input): {tc_rough:.1f} K")
print(f"BCS gap without field: {bcs_gap/e*1e6:.0f} ueV")
print(f"BCS gap / kT at 100 mK: {bcs_gap/(kb*0.1):.1f}")
print("success")
```

It prints:

```
total capacitance: 0.40 fF
resistance of each junction: 200 kOhm
h/e^2: 25.813 kOhm
junction conductance: 5000 nS
series conductance without charging: 2500 nS
charging energy E_C: 200.3 ueV
E_C/k: 2.324 K
virtual time hbar/E_C: 3.29 ps
50 mK: kT = 4.309 ueV, E_C/kT = 46.48
50 mK: cotunnelling T^2 law = 0.1991 nS
50 mK: sequential = 1.513e-15 nS
50 mK: leading thermal correction = 0.73 %
100 mK: kT = 8.617 ueV, E_C/kT = 23.24
100 mK: cotunnelling T^2 law = 0.7965 nS
100 mK: sequential = 9.375e-06 nS
100 mK: leading thermal correction = 2.92 %
200 mK: kT = 17.235 ueV, E_C/kT = 11.62
200 mK: cotunnelling T^2 law = 3.186 nS
200 mK: sequential = 5.219e-01 nS
200 mK: leading thermal correction = 11.69 %
50 mK: off-resonant integral / T^2 law = 1.0075
100 mK: off-resonant integral / T^2 law = 1.0317
dlnG/dlnT of sequential at 100 mK: 22.24
crossover sequential = T^2 law: 256 mK
E_C/kT at crossover: 9.07
leading thermal correction there: 19 %
island size: 1000 x 100 x 30 nm^3
aluminium lattice constant (rough input): 0.405 nm
free-electron Fermi energy: 11.65 eV
level spacing per spin: 28.7 neV
level spacing / kT at 50 mK: 0.0067
elastic estimate for uncorrelated couplings: 2.340e-03 nS
elastic / inelastic at 50 mK: 1.18 %
elastic = inelastic at: 5.42 mK
tunnel coupling hbar(G_L+G_R)/(2 pi e^2): 0.00654
second-order lowering of gap: 2.15 %
cotunnelling change from that gap: 4.45 %
bias voltage: 2.0 uV
50 mK: bias correction to I/V = 0.55 %
100 mK: bias correction to I/V = 0.14 %
gate offset: 0.10 e, cotunnelling factor 1.0851
magnetic field (rough input): 1.0 T
Zeeman change of density of states: 2.5e-06 (relative)
superconducting Tc (rough input): 1.2 K
BCS gap without field: 182 ueV
BCS gap / kT at 100 mK: 21.2
success
```
